\section*{Trap frequencies and mass from a sudden stiffness jump}

\paragraph{Problem.}
A levitated silica particle moves along one axis of a harmonic trap, in the ground state at angular frequency $\omega_1$. At $t=0$ the frequency jumps to $\omega_2$, with the trap centre fixed and damping and heating absent. Repeated runs give the root-mean-square position spread $s(t)$, with detector noise removed. These readings were made for the exercise and rounded; their standard uncertainties are independent:
\begin{itemize}
\item spread at the jump: $s_0=9.2\pm0.2$ pm;
\item largest spread: $s_m=22.9\pm0.4$ pm;
\item time between successive maxima of $s$: $\tau=12.5\pm0.1$ $\mu$s.
\end{itemize}
Infer $\omega_1$, $\omega_2$ and the mass $m$. Then find the squeezing produced by the jump, and by a return jump to $\omega_1$ after a quarter period of $\omega_2$.

\paragraph{Answer.}
With $\rho=s_m/s_0$,
\begin{equation}
\omega_2=\frac{\pi}{\tau},\qquad
\omega_1=\rho\,\omega_2,\qquad
m=\frac{\hbar\tau}{2\pi s_0s_m}.
\label{eq:inverse}
\end{equation}
The data give
\begin{itemize}
\item $\omega_1=0.626\pm0.018$ rad/$\mu$s;
\item $\omega_2=0.251\pm0.002$ rad/$\mu$s;
\item $m=0.996\pm0.029$ fg.
\end{itemize}
Squeezing $|r|$ is defined by extremal quadrature variances $e^{\pm2|r|}/2$, for
$X=x\sqrt{m\omega/\hbar}$ and $P=p/\sqrt{\hbar m\omega}$ at the current trap frequency $\omega$. It is
\begin{equation}
|r_1|=\tfrac12\ln\rho=0.456\pm0.014,\qquad
|r_2|=\ln\rho=0.912\pm0.028
\label{eq:squeeze}
\end{equation}
after the first and the return jump. After the first jump, the new ground state has probability $P_0=0.904\pm0.005$, and the mean energy is $E=(0.723\pm0.015)\,\hbar\omega_2$.

\paragraph{Proof.}
The sudden jump leaves the state unchanged. Its means and symmetrized position--momentum covariance vanish, while
$\langle x^2\rangle_0=\hbar/(2m\omega_1)$ and $\langle p^2\rangle_0=\hbar m\omega_1/2$. Inserting
$x(t)=x_0\cos\omega_2t+(p_0/m\omega_2)\sin\omega_2t$ gives
\begin{equation}
s^2(t)=\frac{\hbar}{2m\omega_1}
\left[\cos^2\omega_2t+\frac{\omega_1^2}{\omega_2^2}\sin^2\omega_2t\right].
\label{eq:spread}
\end{equation}
Since $s_m>s_0$, the maximum lies at $\sin^2\omega_2t=1$. Hence $\omega_1/\omega_2=\rho$ and $\tau=\pi/\omega_2$; $s_0^2=\hbar/(2m\omega_1)$ then yields the mass in \eqref{eq:inverse}.

Just after the jump, the variances of $X$ and $P$ at $\omega_2$ are $1/(2\rho)$ and $\rho/2$. A quarter period later, $x=p_0/(m\omega_2)$ and $p=-m\omega_2x_0$. At the restored frequency $\omega_1$ the variances are therefore $\rho^2/2$ and $1/(2\rho^2)$, again without covariance. This proves \eqref{eq:squeeze}.

The squared overlap of the two Gaussian ground states and the expectation of the new Hamiltonian are
\begin{equation}
P_0=\frac{2\sqrt{\omega_1\omega_2}}{\omega_1+\omega_2}
=\frac{2\sqrt\rho}{1+\rho},\qquad
E=\frac{\hbar(\omega_1^2+\omega_2^2)}{4\omega_1}
=\frac{\hbar\omega_2}{4}\left(\rho+\frac1\rho\right).
\end{equation}

\paragraph{Errors.}
Let $u_0,u_m,u_\tau$ be the relative standard uncertainties of $s_0,s_m,\tau$. Taking logarithms of \eqref{eq:inverse} and differentiating gives, to first order,
\begin{equation}
\frac{\delta\omega_2}{\omega_2}=u_\tau,\qquad
\frac{\delta\omega_1}{\omega_1}=\frac{\delta m}{m}
=\sqrt{u_0^2+u_m^2+u_\tau^2}.
\end{equation}
The timing error cancels in $\rho$, so $u_\rho=\sqrt{u_0^2+u_m^2}$. Consequently,
\begin{equation}
\begin{gathered}
\delta|r_1|=\frac{u_\rho}{2},\qquad \delta|r_2|=u_\rho,\\
\delta P_0=P_0\frac{\rho-1}{2(\rho+1)}u_\rho,\qquad
\delta\!\left(\frac{E}{\hbar\omega_2}\right)
=\frac14\left(\rho-\frac1\rho\right)u_\rho.
\end{gathered}
\end{equation}